**Detailed balance at a degenerate Si/SiO₂ interface**

The program tests that recombination through an interface level is driven by $np-\gamma_n\gamma_pn_i^2$, where $n$ and $p$ are Fermi-Dirac densities, $n_i$ is the dilute intrinsic density and $\gamma=\mathcal F_{1/2}(\eta)/e^\eta$ is the degeneracy factor of each band. It asserts that trap rates integrated over band energies agree with the closed formula, including a narrow-gap case with degeneracy corrections in both bands, and that they vanish at equilibrium also for energy-dependent capture. It also asserts that removing Pauli blocking from emission alone reproduces the faulty $np-n_i^2$ rate. The surface Fermi level from the first integral of Poisson's equation is checked by direct integration. For an oxide field of 5 MV/cm at 300 K the output shows $\gamma_n\gamma_p=0.130$, a false equilibrium generation of 62 cm⁻² s⁻¹ and a false dark splitting of 52.7 meV. Rough estimates of confinement, exchange narrowing, oxide leakage and operation at 400 K are printed as well. For triangular-well subbands, measured against a Boltzmann filling of the same subbands, the splitting is 27 meV. This is a sheet average, so its difference from the local surface value of 52.7 meV does not measure the effect of confinement. The exchange estimate of 37 meV is below the 52.7 meV of gap narrowing that would reverse the sign at the surface, but it omits other narrowing terms, so the sign of the error in a real layer is not settled by this model.

## Numerical verification

```python
# Result under test: with Fermi-Dirac densities the recombination rate through
# an interface level is driven by n*p - g_n*g_p*ni^2, not by n*p - ni^2.
# The latter gives false net generation at equilibrium (for rigid bands).
# eta_n = (Fn-Ec)/kT, eta_p = (Ev-Fp)/kT, gap = Eg/kT, trap = (Et-Ec)/kT,
# g = F_half(eta)/exp(eta) is the degeneracy factor, split = Fn-Fp.
# Lengths in cm, energies in eV or kT, rates in cm^-2 s^-1.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, gamma, ai_zeros

q = sc.e
eps_si = 11.7 * sc.epsilon_0 / 100      # F/cm
eps_ratio = 3.9 / 11.7
gap_eV = 1.12
donors = 1e16
oxide_field = 5e6                       # V/cm
surface_field = oxide_field * eps_ratio
trap_density = 1e10                     # cm^-2
c_n, c_p = 1e-7, 1e-8                   # capture coefficients, cm^3/s

nodes = np.linspace(0, 9, 226)


def fermi(order, eta):
    """Normalized Fermi integral, order 1/2 or 3/2, with energy = node^2."""
    occupation = expit(eta - nodes**2)
    total = np.sum(nodes**(2 * order + 1) * occupation)
    return 2 / gamma(order + 1) * (nodes[1] - nodes[0]) * total


def degeneracy(eta):
    return fermi(0.5, eta) / np.exp(eta)


for order in (0.5, 1.5):
    for eta in (-20.0, -3.0, 1.0, 4.0):
        reference = float(mp.re(-mp.polylog(order + 1, -mp.exp(eta))))
        assert abs(fermi(order, eta) / reference - 1) < 1e-9
scan = [degeneracy(e) for e in np.linspace(-8, 8, 65)]
assert max(scan) < 1 and np.all(np.diff(scan) < 0)


def band_rates(eta, level, dos, coefficient, fade, blocked):
    """Capture and emission rates per trap, summed over band energies."""
    def capture(t):
        x = t * t
        return t * t / (1 + fade * x) * expit(eta - x)

    def emission(t):
        x = t * t
        empty = expit(x - eta) if blocked else 1.0
        return t * t / (1 + fade * x) * empty * np.exp(level - x)

    scale = 4 / np.sqrt(np.pi) * dos * coefficient
    return [scale * quad(f, 0, 9, epsabs=0, epsrel=1e-11, limit=200)[0]
            for f in (capture, emission)]


def microscopic(eta_n, eta_p, gap, trap, Nc, Nv, fade=0.0, blocked=True):
    """Net rate from steady trap occupation; also the hole capture flux."""
    cap_n, em_n = band_rates(eta_n, trap, Nc, c_n, fade, blocked)
    cap_p, em_p = band_rates(eta_p, -gap - trap, Nv, c_p, fade, blocked)
    total = cap_n + em_n + cap_p + em_p
    filled = (cap_n + em_p) / total
    empty = (em_n + cap_p) / total
    net = trap_density * (cap_p * filled - em_p * empty)
    return net, trap_density * cap_p * filled, cap_n, cap_p


def closed_rate(eta_n, eta_p, gap, trap, Nc, Nv, corrected=True):
    n, p = Nc * fermi(0.5, eta_n), Nv * fermi(0.5, eta_p)
    g_n = degeneracy(eta_n) if corrected else 1.0
    g_p = degeneracy(eta_p) if corrected else 1.0
    n1, p1 = Nc * np.exp(trap), Nv * np.exp(-gap - trap)
    drive = n * p - g_n * g_p * Nc * Nv * np.exp(-gap)
    return drive / ((n + g_n * n1) / (trap_density * c_p)
                    + (p + g_p * p1) / (trap_density * c_n))


def material(T):
    vt = sc.k * T / q
    growth = (T / 300)**1.5
    return vt, 2.8e19 * growth, 2.9e19 * growth, gap_eV / vt


def surface_level(T):
    """Bulk and surface eta_n from the first integral of Poisson's equation."""
    vt, Nc, Nv, gap = material(T)
    bulk = brentq(lambda e: Nc * fermi(0.5, e) - Nv * fermi(0.5, -gap - e)
                  - donors, -20, 0, xtol=1e-13)
    target = eps_si * surface_field**2 / (2 * q * vt)

    def mismatch(e):
        return (Nc * (fermi(1.5, e) - fermi(1.5, bulk))
                + Nv * (fermi(1.5, -gap - e) - fermi(1.5, -gap - bulk))
                - donors * (e - bulk) - target)
    return bulk, brentq(mismatch, bulk + 1, 15, xtol=1e-12)


T = 300.0
vt, Nc, Nv, gap = material(T)
trap = -gap / 2
ni2 = Nc * Nv * np.exp(-gap)
eta_b, eta_s = surface_level(T)

# Direct integration of Poisson's equation from the bulk to the surface.
debye = np.sqrt(eps_si * vt / (q * donors))


def poisson(s, y):
    e = eta_b + y[0]
    charge = Nc * fermi(0.5, e) - Nv * fermi(0.5, -gap - e) - donors
    return [y[1], charge / donors]


def at_surface(s, y):
    return y[1] - surface_field * debye / vt


def at_band_edge(s, y):
    return eta_b + y[0]


at_surface.terminal = True
path = solve_ivp(poisson, (0, 40), [1e-4, 1e-4], method="DOP853",
                 rtol=1e-10, atol=1e-13, events=[at_surface, at_band_edge])
assert len(path.t_events[0]) == 1
assert abs(eta_b + path.y_events[0][0][0] - eta_s) < 1e-4
degenerate_depth = (path.t_events[0][0] - path.t_events[1][0]) * debye

# Trap kinetics against the closed formula. The narrow gap makes the
# degeneracy of both bands matter at the same time.
small = (3.0, -1.0, Nc, Nv)
real = (gap, trap, Nc, Nv)
cases = [(1.5, ep, small) for ep in (-6.0, -1.0, 0.5)]
cases += [(eta_s, -gap - eta_s + d / vt, real) for d in (-0.2, 0.02, 0.3)]
for en, ep, setting in cases:
    net = microscopic(en, ep, *setting)[0]
    assert abs(net / closed_rate(en, ep, *setting) - 1) < 1e-7
    # Energy-dependent capture: the rate keeps the factor 1-exp(-split/kT).
    net, flux, cap_n, cap_p = microscopic(en, ep, *setting, fade=0.7)
    g0, t0 = setting[:2]
    general = (trap_density * cap_n * cap_p * (1 - np.exp(-g0 - en - ep))
               / (cap_n * (1 + np.exp(t0 - en))
                  + cap_p * (1 + np.exp(-g0 - t0 - ep))))
    assert abs(net / general - 1) < 1e-7
for en, setting in ((1.5, small), (eta_s, real)):
    ep = -setting[0] - en
    for fade in (0.0, 0.7):
        net, flux = microscopic(en, ep, *setting, fade=fade)[:2]
        assert abs(net) < 1e-8 * flux
    # Emission without Pauli blocking reproduces the faulty formula.
    faulty = microscopic(en, ep, *setting, blocked=False)[0]
    old = closed_rate(en, ep, *setting, corrected=False)
    assert faulty < 0 and abs(faulty / old - 1) < 1e-7

eta_p = -gap - eta_s
n_s, p_s = Nc * fermi(0.5, eta_s), Nv * fermi(0.5, eta_p)
g = degeneracy(eta_s) * degeneracy(eta_p)
false_rate = closed_rate(eta_s, eta_p, *real, corrected=False)
false_split = vt * np.log(1 / g)
zero = brentq(lambda d: microscopic(eta_s, eta_p + d / vt, *real,
                                    blocked=False)[0], 0, 0.3, xtol=1e-12)
assert abs(zero - false_split) < 1e-7

table = []
for split in (-0.2, -0.02, 0.02, 0.1, 0.3):
    true = microscopic(eta_s, eta_p + split / vt, *real)[0]
    old = closed_rate(eta_s, eta_p + split / vt, *real, corrected=False)
    v = split / vt
    predicted = (g * np.exp(v) - 1) / (g * (np.exp(v) - 1))
    assert abs(old / true / predicted - 1) < 1e-6
    table.append((split, true, old, old / true))

# Gap narrowing at fixed electron density: where does n*p reach ni^2?


def product_ratio(shift):
    return n_s * Nv * fermi(0.5, -(gap_eV - shift) / vt - eta_s) / ni2


flip = brentq(lambda s: product_ratio(s) - 1, 0, 0.3, xtol=1e-12)
assert abs(flip - false_split) < 1e-7
k_fermi = (3 * np.pi**2 * n_s * 1e6 / 6)**(1 / 3)      # 1/m, six valleys
exchange = q * k_fermi / (4 * np.pi**2 * eps_si * 100)  # eV, at T = 0

# Boltzmann density for the same surface field.
target = eps_si * surface_field**2 / (2 * q * vt)
eta_bulk_mb = np.log(donors / Nc)
eta_mb = brentq(lambda e: Nc * np.exp(e) - donors
                - donors * (e - eta_bulk_mb) - target, -3, 10)
n_mb = Nc * np.exp(eta_mb)

# Confinement: triangular-well subbands at half the surface field.
sheet = eps_si * surface_field / q
mean_field = surface_field / 2 * 100                  # V/m
airy = -ai_zeros(40)[0]
m_l, m_t = 0.916, 0.19
levels, weights = [], []
for valleys, m_z, m_dos in ((2, m_l, m_t), (4, m_t, np.sqrt(m_l * m_t))):
    unit = (sc.hbar**2 / (2 * m_z * sc.m_e) * (q * mean_field)**2)**(1 / 3)
    levels.append(unit * airy / q)
    per_kT = valleys * m_dos * sc.m_e * sc.k * T / (np.pi * sc.hbar**2)
    weights.append(np.full(40, per_kT / 1e4))
levels, weights = np.concatenate(levels), np.concatenate(weights)


def subband_density(mu):
    return np.sum(weights * np.logaddexp(0, (mu - levels) / vt))


mu_2d = brentq(lambda m: subband_density(m) - sheet, -0.5, 1.0, xtol=1e-13)
g_2d = sheet / np.sum(weights * np.exp((mu_2d - levels) / vt))
assert g_2d < 1
ground = levels.min()

# Fowler-Nordheim leakage at T = 0 with the barrier measured from the Fermi
# level: a low estimate. Barrier and oxide mass are rough typical values.
barrier, m_ox = 3.1, 0.42
field_m = oxide_field * 100
fn_B = (4 * np.sqrt(2 * m_ox * sc.m_e) * (barrier * q)**1.5
        / (3 * q * sc.hbar))
fn_A = q**3 / (8 * np.pi * sc.h * barrier * q * m_ox)
leakage = fn_A * field_m**2 * np.exp(-fn_B / field_m) / 1e4

# Warmer operation, gap held fixed.
T_hot = 400.0
vt_h, Nc_h, Nv_h, gap_h = material(T_hot)
eta_h = surface_level(T_hot)[1]
g_h = degeneracy(eta_h)
rate_h = closed_rate(eta_h, -gap_h - eta_h, gap_h, -gap_h / 2,
                     Nc_h, Nv_h, corrected=False)

print(f"temperature {T:.0f} K, kT {vt*1e3:.3f} meV, gap {gap_eV} eV")
print(f"Nc {Nc:.2e} cm^-3, Nv {Nv:.2e} cm^-3, donors {donors:.1e} cm^-3")
print("relative permittivities: Si 11.7, SiO2 3.9")
print(f"oxide field {oxide_field/1e6:.2f} MV/cm")
print(f"silicon surface field {surface_field/1e6:.3f} MV/cm")
print(f"sheet charge {sheet*q*1e6:.3f} uC/cm2 = {sheet:.3e} cm^-2")
print(f"trap density {trap_density:.1e} cm^-2, level at midgap")
print(f"capture coefficients c_n {c_n:.1e}, c_p {c_p:.1e} cm^3/s")
print(f"Nt*c_n {trap_density*c_n:.0f} cm/s, Nt*c_p {trap_density*c_p:.0f} cm/s")
print(f"ni {np.sqrt(ni2):.3e} cm^-3, ni^2 {ni2:.3e} cm^-6")
print(f"bulk eta_n {eta_b:.3f}, surface eta_n {eta_s:.3f}")
print(f"surface Fermi level above Ec {eta_s*vt*1e3:.1f} meV")
print(f"depth of region with Fermi level above Ec {degenerate_depth*1e7:.2f} nm")
print(f"F_half(eta_s) {fermi(0.5, eta_s):.3f}, exp(eta_s) {np.exp(eta_s):.2f}")
print(f"surface n {n_s:.3e} cm^-3, equilibrium p {p_s:.3e} cm^-3")
print(f"Boltzmann surface n at same field {n_mb:.3e} cm^-3")
print(f"degeneracy factor g = np/ni^2 at equilibrium {g:.4f}, 1/g {1/g:.2f}")
print(f"old driving term at equilibrium {n_s*p_s-ni2:.3e} cm^-6")
print(f"false equilibrium rate {false_rate:.2f} cm^-2 s^-1 (negative: generation)")
print(f"false generation current {-q*false_rate:.2e} A/cm2")
print(f"false dark splitting kT ln(1/g) {false_split*1e3:.2f} meV")
print("splitting (eV), correct rate, old rate (cm^-2 s^-1), old/correct:")
for split, true, old, ratio in table:
    print(f"  {split:+.2f}  {true:+.4e}  {old:+.4e}  {ratio:+.5f}")
print(f"gap narrowing that reverses the sign {flip*1e3:.2f} meV")
print(f"exchange estimate of narrowing {exchange*1e3:.1f} meV")
print(f"np/ni^2 at equilibrium with that narrowing {product_ratio(exchange):.3f}")
print(f"subband masses: {m_l} and {m_t} electron masses")
print(f"lowest subband above well bottom {ground*1e3:.1f} meV")
print(f"Fermi level above lowest subband {(mu_2d-ground)*1e3:.1f} meV")
print(f"mean depth in lowest subband {2*ground/(3*mean_field)*1e9:.2f} nm")
print(f"subband degeneracy factor {g_2d:.4f}")
print(f"sheet-average splitting against Boltzmann filling of same subbands {vt*np.log(1/g_2d)*1e3:.1f} meV")
print(f"oxide barrier {barrier} eV, oxide mass {m_ox} electron masses")
print(f"Fowler-Nordheim leakage {leakage:.2e} A/cm2")
print(f"leakage / false generation current {leakage/(-q*false_rate):.2e}")
print(f"at {T_hot:.0f} K: eta_s {eta_h:.3f}, g {g_h:.4f}")
print(f"at {T_hot:.0f} K: false rate {rate_h:.3e} cm^-2 s^-1")
print(f"at {T_hot:.0f} K: false current {-q*rate_h:.2e} A/cm2")
print("OK")
```

Printed output:

```
temperature 300 K, kT 25.852 meV, gap 1.12 eV
Nc 2.80e+19 cm^-3, Nv 2.90e+19 cm^-3, donors 1.0e+16 cm^-3
relative permittivities: Si 11.7, SiO2 3.9
oxide field 5.00 MV/cm
silicon surface field 1.667 MV/cm
sheet charge 1.727 uC/cm2 = 1.078e+13 cm^-2
trap density 1.0e+10 cm^-2, level at midgap
capture coefficients c_n 1.0e-07, c_p 1.0e-08 cm^3/s
Nt*c_n 1000 cm/s, Nt*c_p 100 cm/s
ni 1.115e+10 cm^-3, ni^2 1.243e+20 cm^-6
bulk eta_n -7.937, surface eta_n 3.867
surface Fermi level above Ec 100.0 meV
depth of region with Fermi level above Ec 1.18 nm
F_half(eta_s) 6.223, exp(eta_s) 47.78
surface n 1.742e+20 cm^-3, equilibrium p 9.290e-02 cm^-3
Boltzmann surface n at same field 3.475e+20 cm^-3
degeneracy factor g = np/ni^2 at equilibrium 0.1302, 1/g 7.68
old driving term at equilibrium -1.081e+20 cm^-6
false equilibrium rate -62.04 cm^-2 s^-1 (negative: generation)
false generation current 9.94e-18 A/cm2
false dark splitting kT ln(1/g) 52.70 meV
splitting (eV), correct rate, old rate (cm^-2 s^-1), old/correct:
  -0.20  -9.2858e+00  -7.1323e+01  +7.68086
  -0.02  -5.0041e+00  -6.7041e+01  +13.39718
  +0.02  +1.0847e+01  -5.1190e+01  -4.71923
  +0.10  +4.3528e+02  +3.7324e+02  +0.85748
  +0.30  +1.0181e+06  +1.0180e+06  +0.99994
gap narrowing that reverses the sign 52.70 meV
exchange estimate of narrowing 37.3 meV
np/ni^2 at equilibrium with that narrowing 0.550
subband masses: 0.916 and 0.19 electron masses
lowest subband above well bottom 154.6 meV
Fermi level above lowest subband 50.2 meV
mean depth in lowest subband 1.24 nm
subband degeneracy factor 0.3476
sheet-average splitting against Boltzmann filling of same subbands 27.3 meV
oxide barrier 3.1 eV, oxide mass 0.42 electron masses
Fowler-Nordheim leakage 3.05e-14 A/cm2
leakage / false generation current 3.07e+03
at 400 K: eta_s 2.576, g 0.2842
at 400 K: false rate -6.623e+06 cm^-2 s^-1
at 400 K: false current 1.06e-12 A/cm2
OK
```
